# Fastest crystallisation and the critical cooling rate for glass formation

**1. A liquid held at one temperature**

Hold an undercooled liquid at a fixed temperature. Crystals appear at a constant rate $I$ per volume and time, and the radius of each grows at a constant speed $u$. A crystal born at time $t'$ has volume $\frac{4\pi}{3}u^3(t-t')^3$ at time $t$. While the crystals fill so little space that they do not overlap, the crystallised fraction is

$$x=\frac{4\pi}{3}Iu^3\int_0^t(t-t')^3dt'=\frac{\pi}{3}Iu^3t^4 .$$

The time to reach a given small fraction $x$ is therefore

$$t_x=\left(\frac{3x}{\pi I u^3}\right)^{1/4}. \tag{1}$$

Crystallisation is fastest where $Iu^3$ is largest. This temperature is called the nose, after the shape of the curve of $t_x$ against temperature. We need $I$ and $u$ as functions of temperature, and then the case in which the temperature falls steadily.

The algebra uses atomic units with $k_B=1$, so temperature is an energy. Numbers are in eV, Å and seconds.

**2. The two competing factors**

Let $T_m$ be the melting temperature, $\theta=T/T_m$, and $v=a^3$ the volume per atom.

*Barrier.* Take the entropy of fusion per atom, $s$, as constant. The free energy gained per crystallised atom is then $\Delta\mu=s(T_m-T)=sT_m(1-\theta)$. Write the interface energy per area as $\sigma=\alpha sT_m/a^2$, with $\alpha$ a constant. A spherical crystal costs the work

$$W(r)=4\pi r^2\sigma-\frac{4\pi r^3}{3v}\Delta\mu .$$

Setting $dW/dr=0$ gives $r^*=2\sigma v/\Delta\mu$. There the second term is $\frac23$ of the first, so $W^*=\frac{4\pi}{3}\sigma r^{*2}=16\pi\sigma^3v^2/(3\Delta\mu^2)$. Since $\sigma^3v^2=(\alpha sT_m)^3$,

$$\frac{W^*}{T}=B\varphi(\theta),\qquad B=\frac{16\pi}{3}\alpha^3s,\qquad \varphi=\frac{1}{\theta(1-\theta)^2}=\frac1\theta+\frac1{1-\theta}+\frac1{(1-\theta)^2}.$$

*Mobility.* Let one atomic jump rate $\Gamma$ govern flow, attachment and growth, with the Vogel form

$$\Gamma=\nu_0\exp\left(-\frac{D}{\theta-\theta_0}\right),\qquad \theta_0=c\,\theta_g,\qquad D=L(\theta_g-\theta_0),\qquad L=\ln(\nu_0\tau_g).$$

Here $\theta_g=T_g/T_m$ is the reduced glass temperature. The choice of $D$ makes $\Gamma(T_g)=1/\tau_g$. A larger $c$ means a more fragile liquid, and $c=0$ is the Arrhenius case.

*Nucleation rate.* A cluster of $n$ atoms has surface $(36\pi)^{1/3}n^{2/3}a^2$. Its work is $W_n=\gamma n^{2/3}-n\Delta\mu$ with $\gamma=(36\pi)^{1/3}\sigma a^2$, and atoms attach at the rate $f_n=(36\pi)^{1/3}n^{2/3}\Gamma$. Take the equilibrium density as $N_n=v^{-1}e^{-W_n/T}$ and let $c_n$ be the actual density. Detailed balance makes the net flux from $n$ to $n+1$ equal to

$$J=f_nN_n\left(\frac{c_n}{N_n}-\frac{c_{n+1}}{N_{n+1}}\right).$$

In the steady state $J$ does not depend on $n$. Divide by $f_nN_n$ and sum from the smallest cluster, where $c_n/N_n=1$, to a large one, where it is 0. This gives $J\sum_n 1/(f_nN_n)=1$. The sum is dominated by the top of the barrier, $n^*$, where it is nearly Gaussian. Hence

$$I=J\simeq Zf_{n^*}N_{n^*},\qquad Z=\sqrt{\frac{-W''_{n^*}}{2\pi T}}=\sqrt{\frac{\gamma}{9\pi T}}\;n^{*-2/3},$$

because $W''_n=-\frac29\gamma n^{-4/3}$. The powers of $n^*$ cancel in $Zf_{n^*}$. With $\gamma/T=(36\pi)^{1/3}\alpha s/\theta$, the numerical factor is $(36\pi)^{1/2}/(9\pi)^{1/2}=2$, so

$$I=\frac{2\Gamma}{v}\sqrt{\frac{\alpha s}{\theta}}\;e^{-B\varphi}. \tag{2}$$

*Growth speed.* At a flat interface, forward jumps exceed backward jumps by the Boltzmann factor of $\Delta\mu$:

$$u=a\Gamma(1-e^{-z}),\qquad z=\frac{\Delta\mu}{T}=\frac{s(1-\theta)}{\theta}. \tag{3}$$

In $Iu^3$ the spacing $a$ cancels, since $a^3/v=1$.

**3. The nose at leading order**

From (2) and (3), $\ln(Iu^3)=\text{const}+P+S$, with

$$P=-\frac{4D}{\theta-\theta_0}-B\varphi,\qquad S=3\ln(1-e^{-z})-\tfrac12\ln\theta .$$

The asymptotic regime is that of large $D$ and $B$ in a fixed ratio. Then $P$ is large and varies fast, while $S$ varies slowly. At leading order the nose $\theta_n$ satisfies $P'=0$:

$$\frac{4D}{(\theta_n-\theta_0)^2}=B\varphi'(\theta_n)=\frac{B(3\theta_n-1)}{\theta_n^2(1-\theta_n)^3}. \tag{4}$$

The factor 4 counts one power of $\Gamma$ from nucleation and three from growth.

For $\theta<\frac13$ the right side is negative, so there is no root. Above $\frac13$ it increases, because $\varphi''=2/\theta^3+2/(1-\theta)^3+6/(1-\theta)^4>0$, and it diverges at $\theta=1$. The left side decreases. At the lower end, $\theta=\max(\theta_0,\frac13)$, the left side is the larger. There is therefore one root. The Boltzmann factor of the barrier alone would favour $\theta=\frac13$; the mobility moves the optimum up.

In the Arrhenius case, $\theta_0=0$, the factor $\theta_n^2$ cancels. With $m=1-\theta_n$, (4) becomes $4L\theta_g m^3=B(2-3m)$. If $\mu=(B/2L\theta_g)^{1/3}$ is small, then $m=\mu(1-\frac32m)^{1/3}\simeq\mu-\frac12\mu^2$. A higher glass temperature brings the nose closer to melting.

*First correction to the nose.* Define the width $w$ by

$$\frac1{w^2}=-P''(\theta_n)=\frac{8D}{(\theta_n-\theta_0)^3}+B\varphi''(\theta_n).$$

Near $\theta_n$ the full condition $P'+S'=0$ reads $-(\theta-\theta_n)/w^2+S'=0$, so the maximum moves by

$$\Delta\theta=w^2S'(\theta_n),\qquad S'=3g'-\frac1{2\theta},\qquad g'=\frac{d}{d\theta}\ln(1-e^{-z})=-\frac{s/\theta^2}{e^z-1}. \tag{5}$$

Both terms of $S'$ are negative. The nose moves down, because a larger driving force speeds growth.

**4. Steady cooling at leading order**

Now cool at the constant rate $q=-dT/dt$. A crystal born at $\theta'$ grows only at lower temperatures. With $dt=-T_m\,d\theta/q$, the final fraction is

$$x=\frac{4\pi}{3}\left(\frac{T_m}{q}\right)^4\int d\theta'\,I(\theta')\,U(\theta')^3,\qquad U(\theta')=\int_{\theta_0}^{\theta'}u\,d\theta. \tag{6}$$

The critical rate $q_c$ is the value of $q$ at which $x$ equals the largest fraction still accepted as glass. Within (6) it scales as $x^{-1/4}$, so a factor of $10^4$ in the accepted $x$ changes $q_c$ by a factor of 10.

Let $\kappa=d\ln u/d\theta=D/(\theta-\theta_0)^2+g'$, so that $u=u'/\kappa$. Below the growth peak $\kappa>0$, and $u$ vanishes at $\theta_0$. Integrating by parts twice gives

$$U=\frac u\kappa+\int_{\theta_0}^{\theta'}u\,\frac{\kappa'}{\kappa^2}d\theta\simeq\frac u\kappa\left(1+\frac{\kappa'}{\kappa^2}\right). \tag{7}$$

Keep only $u/\kappa$ for now. The outer integrand is $Iu^3/\kappa^3$, nearly a Gaussian of width $w$, so the integral is $(Iu^3)_n\sqrt{2\pi}\,w/\kappa^3$. By (1), $(Iu^3)_n=3x/(\pi t_n^4)$, where $t_n$ is $t_x$ at $\theta_n$. The fraction $x$ cancels, leaving

$$q_0=\frac{T_m\,\delta}{t_n},\qquad \delta=\left(\frac{4\sqrt{2\pi}\,w}{\kappa^3}\right)^{1/4}. \tag{8}$$

The quantity $\delta$ is the effective temperature window. The simpler estimate $(T_m-T_n)/t_n$ puts the whole undercooling $1-\theta_n$ in its place. It treats the liquid as if it crystallised at the nose speed all the way down from melting.

**5. The first correction to the cooling rate**

Write $y=\theta_n-\theta_0$. Corrections of relative order $1/D$ come from two places.

The first is the bracket in (7), cubed: it contributes $3\kappa'/\kappa^2$. At this order $\kappa$ may be replaced by $D/(\theta-\theta_0)^2$, so $\kappa'/\kappa^2=-2y/D$ and the contribution is $-6y/D$. It is negative because $u$ falls faster than an exponential on cooling.

The second is the departure of the outer integrand from a Gaussian. Its slow part is $R=S-3\ln\kappa$. With the same replacement,

$$R'=S'+\frac6y,\qquad R''=S''-\frac6{y^2}.$$

Set $\theta=\theta_n+w\xi$. The exponent is $-\xi^2/2$ plus

$$R'w\xi+\tfrac12R''w^2\xi^2+\tfrac16P'''w^3\xi^3+\tfrac1{24}P''''w^4\xi^4 .$$

Expand the exponential and average with the Gaussian moments $\langle\xi^2\rangle=1$, $\langle\xi^4\rangle=3$, $\langle\xi^6\rangle=15$. Odd powers vanish. Adding the first contribution, the integral in (6) is multiplied by $1+C$, with

$$C=-\frac{6y}{D}+\frac{w^2}{2}(R''+R'^2)+\frac{w^4}{2}P'''R'+\frac{w^4}{8}P''''+\frac{5w^6}{24}P'''^2 . \tag{9}$$

Since $q_c^4$ is proportional to the integral,

$$q_c\simeq q_0\left(1+\frac C4\right). \tag{10}$$

The derivatives needed are

$$P'''=\frac{24D}{y^4}-B\varphi''',\qquad \varphi'''=-\frac6{\theta^4}+\frac6{(1-\theta)^4}+\frac{24}{(1-\theta)^5},$$

$$P''''=-\frac{96D}{y^5}-B\varphi'''',\qquad \varphi''''=\frac{24}{\theta^5}+\frac{24}{(1-\theta)^5}+\frac{120}{(1-\theta)^6},$$

$$S''=3g''+\frac1{2\theta^2},\qquad g''=-\frac{2g'}\theta-g'^2e^z .$$

**6. A worked case**

Take round model parameters: $T_m=0.1$ eV (1160 K), $a=2.5$ Å, $s=1$, $\alpha=0.45$, $c=0.7$, $\nu_0=10^{13}$ s⁻¹, $\tau_g=100$ s, $x=10^{-6}$ and $\theta_g=0.60$. Then $L=\ln10^{15}=34.54$, $B=1.527$, $\theta_0=0.42$ and $D=34.54\times0.18=6.217$.

*Nose.* Solving (4) numerically gives $\theta_n=0.7528$, so $y=0.3328$ and $T_n=0.0753$ eV (874 K). From the definitions, $w=0.0158$. With $z=0.2472/0.7528=0.328$, $g'=-4.54$ and $S'=-13.62-0.66=-14.3$. Equation (5) gives $\Delta\theta=-0.0036$, hence 0.7492. Direct numerical maximisation of $Iu^3$ gives 0.7493. The maxima of $I$ and $u$ separately lie at 0.672 and 0.953, on either side.

*Rates at $\theta_n$.*

- The barrier is $W^*/T=33.2$, or $W^*=2.50$ eV. The critical radius is 9.1 Å, about 202 atoms.
- The jump rate is $\Gamma=10^{13}e^{-6.217/0.3328}=7.7\times10^4$ s⁻¹.
- Equation (2) gives $I=2.93\times10^{-11}$ Å⁻³ s⁻¹. Numerical solution of the steady cluster equations gives a value 0.4% lower.
- Equation (3) gives $u=5.40\times10^4$ Å/s.

The nose time is

$$t_n=\left(\frac{3\times10^{-6}}{\pi\times2.93\times10^{-11}\times(5.40\times10^4)^3}\right)^{1/4}\text{s}=3.79\times10^{-3}\ \text{s}.$$

*Leading cooling rate.* Here $\kappa=56.1-4.5=51.6$, so

$$\delta=\left(\frac{4\times2.507\times0.0158}{51.6^3}\right)^{1/4}=0.0328,\qquad q_0=\frac{0.1\times0.0328}{3.79\times10^{-3}}=0.864\ \text{eV/s}.$$

*First correction.* The inputs are $R'=-14.3+18.0=3.7$, $R''=-48.8-54.2=-103$, $P'''=-3.00\times10^4$ and $P''''=-9.9\times10^5$. The five terms of (9), in order, give

$$C=-0.321-0.011-0.003-0.008+0.003=-0.340 .$$

Thus $q_c\simeq0.864\times(1-0.085)=0.790$ eV/s. Numerical quadrature of (6) gives 0.789 eV/s, or $9.2\times10^3$ K/s. The omitted second-order terms involve squares such as $C^2\approx0.12$, so agreement this close should not be relied on. The simple estimate $(T_m-T_n)/t_n$ is 8.3 times the quadrature value.

**7. Dependence on the reduced glass temperature**

In the worked case the first term of (9) dominates. Keeping it alone gives the short formula $q_1=q_0(1-3y/2D)$. With the other parameters unchanged, and $q_c$ from quadrature of (6):

| $\theta_g$ | $\theta_n$ | $q_0$ (eV/s) | $q_1$ (eV/s) | $q_c$ (eV/s) | $q_c$ (K/s) |
|---|---|---|---|---|---|
| 0.45 | 0.699 | 1.20e4 | 1.06e4 | 1.05e4 | 1.2e8 |
| 0.50 | 0.718 | 704 | 629 | 623 | 7.2e6 |
| 0.55 | 0.736 | 30.0 | 27.2 | 27.0 | 3.1e5 |
| 0.60 | 0.753 | 0.864 | 0.795 | 0.789 | 9.2e3 |
| 0.65 | 0.769 | 0.0155 | 0.0144 | 0.0143 | 170 |
| 0.70 | 0.784 | 1.55e-4 | 1.45e-4 | 1.44e-4 | 1.7 |

The steepness has a direct origin. By (1), $\ln(1/t_x)$ is $\frac14\ln(Iu^3)$ plus a constant. At the full maximum $\theta_m$, a small shift of the maximum has no first-order effect, so only the explicit dependence on $\theta_g$ counts. It enters through $\ln\Gamma=\ln\nu_0-L(1-c)\theta_g/(\theta-c\theta_g)$, at fixed $c$:

$$\frac{d\ln(1/t_x)}{d\theta_g}=-\frac{L(1-c)\,\theta_m}{(\theta_m-c\theta_g)^2}. \tag{11}$$

For $\theta_g=0.60$ this is $-71.6$. The numerical slope of $\ln q_c$ is $-75.1$, or 3.3 decades per 0.1 in $\theta_g$. The remaining $-3.5$ comes mainly from the narrowing of $\delta$ in $q_0=T_m\delta/t_n$. Between $\theta_g=0.55$ and 0.65, $\ln\delta$ has a slope of about $-3.75$. Over the same range $q_c/q_0$ rises from 0.90 to 0.92, which gives back about $+0.3$.

**8. How far the estimate can be trusted**

The expansion requires $3y/2D\ll1$ and a narrow peak, $w\ll1-\theta_n$. It improves the evaluation of the model; it does not improve the model.

The parameters matter far more than the correction. Raising $\alpha$ from 0.45 to 0.50 multiplies $B$ by 1.37. At fixed nose this changes $q_c$ by about $e^{-33.2\times0.37/4}\approx0.046$; quadrature gives 0.054. Lowering $c$ from 0.7 to 0.5 at the same $\theta_g$ multiplies $q_c$ by 0.017: the less fragile liquid is slower at the nose. The constant entropy of fusion is a limit of the same size. When the liquid has the larger heat capacity, $\Delta\mu$ at an undercooling of 25% is smaller than $sT_m(1-\theta)$. Multiplying it by $2\theta/(1+\theta)$ in both barrier and growth multiplies $q_c$ by 0.047.

Steady nucleation is a marginal assumption here. Clusters must diffuse across a barrier top of width $1/Z$ in $n$, with diffusion coefficient $f_{n^*}$. The scale of this time is $1/(Z^2f_{n^*})=0.9\times10^{-3}$ s (the time-dependent cluster equations at $\theta_n$ reach 90% of the steady flux through $n^*$ after $0.3\times10^{-3}$ s), while the liquid spends $wT_m/q_c=2.0\times10^{-3}$ s within one width. The lag is expected to lower $q_c$. The ratio of the lag scale to the time within one width depends strongly on $\theta_g$: it is 0.06 at 0.70, 0.45 at 0.60, 1.0 at 0.55 and 3.7 at 0.45.

Crystals were also taken to start with zero radius. A crystal born at the nose grows during cooling by about $uT_m/(\kappa q_c)\approx130$ Å, against a critical radius of 9 Å. Most crystals are born colder, nearer the peak of $I$ at 0.672, and grow much less, so the starting radius matters more than the ratio $9/130$ suggests. Replacing the final radius $T_mU/q$ in (6) by $r^*(\theta')+T_mU/q$ raises $x$ by about 64% at the same cooling rate and $q_c$ by about 16%. An effect of opposite sign is also left out: a crystal near $r^*$ grows more slowly than the flat-interface speed (3), since at $r^*$ itself the net growth vanishes. Solving the time-dependent cluster equations during cooling includes the lag and both size effects. Counting as crystal the clusters larger than $n^*(\theta_n)$, it lowers $q_c$ by about 18% at $\theta_g=0.60$, twice the first correction, and by about 6% at 0.70. At 0.60 even the sign of the change depends on this threshold: the fraction at the tabulated rate is $0.41\times10^{-6}$ with $n^*(\theta_n)$ but $1.33\times10^{-6}$ with the smaller $n^*(\theta_g)$, which would raise $q_c$ instead. At 0.70 the two thresholds give nearly the same fraction. At $\theta_g=0.45$ a crystal born at the nose grows by only $1.8\,r^*$. The fraction at the tabulated rate then ranges from $0.9\times10^{-6}$ to $1.8\times10^{-4}$ as the counting threshold moves from $n^*(\theta_n)$ to $n^*(\theta_g)$. The upper rows of the table are values of (6), outside the assumptions behind it.

Foreign surfaces that lower the barrier raise $q_c$. In an alloy whose crystals differ in composition from the liquid, atoms must also diffuse over long distances, and (3) no longer holds.

Numbers in the example were calculated in double precision.
